# Sondheimer oscillations of a metal film in a perpendicular magnetic field

## 1. One group of electrons

A metal film fills $0<z<d$, and a field $B$ points along its normal $z$. Consider electrons (charge $-e$, mass $m$) that all have the same speed $v_z>0$ across the film and the same speed $v_\perp$ in its plane. They are not scattered inside the film, and they leave the surface $z=0$ with no memory of earlier motion.

Each electron moves on a helix with angular frequency $\omega_c=eB/m$. An electron found at $z$ left the surface a time $z/v_z$ ago. A weak in-plane field $E_x$ has since changed its energy by $-eE_x$ times its displacement along $x$. The current needs the average of the present $v_x$ times this past displacement. Averaged over directions in the plane, $v_x(0)v_x(-s)$ gives $\tfrac12v_\perp^2\cos\omega_cs$. The contribution to $\sigma_{xx}$ is therefore proportional to

$$\frac1d\int_0^d\!dz\int_0^{z/v_z}\!\!\cos(\omega_cs)\,ds=\frac1d\int_0^d\frac{\sin(\omega_cz/v_z)}{\omega_c}dz=\frac{v_z}{\omega_c^2d}\Big(1-\cos\frac{\omega_cd}{v_z}\Big).$$

It vanishes whenever the electron completes a whole number of turns in crossing the film. The phase $\omega_cd/v_z$ is proportional to $B$, so the period is

$$\Delta B=\frac{2\pi mv_z}{ed}.$$

A metal contains many values of $v_z$, each with its own period. What remains is to find which of them survives the sum.

## 2. Orbits on a Fermi surface

SI formulas are used throughout. In the field, $\hbar\dot{\mathbf k}=-e\,\mathbf v\times\mathbf B$, so $k_z$ and the energy $\varepsilon$ are conserved. The electron runs around the section of the constant-energy surface at fixed $k_z$. Let this section be closed, with area $A(k_z,\varepsilon)$ and energy increasing outwards. The speed in $k$-space is $eBv_\perp/\hbar$, so a line element $dl$ takes the time $dt=\hbar\,dl/(eBv_\perp)$.

Two shifts of the contour give the two quantities needed.

**Raise the energy by $\delta\varepsilon$.** The contour moves outwards by $\delta\varepsilon/(\hbar v_\perp)$. Hence $\partial A/\partial\varepsilon=\oint dl/(\hbar v_\perp)$, and the time of one turn is

$$T_c=\frac{\hbar}{eB}\oint\frac{dl}{v_\perp}=\frac{\hbar^2}{eB}\frac{\partial A}{\partial\varepsilon}=\frac{2\pi m_c}{eB},\qquad m_c=\frac{\hbar^2}{2\pi}\frac{\partial A}{\partial\varepsilon}.$$

**Change $k_z$ by $\delta k_z$ at fixed energy.** The outward shift $\delta n$ obeys $\hbar v_\perp\delta n+\hbar v_z\delta k_z=0$, so $\partial A/\partial k_z=-\oint(v_z/v_\perp)\,dl$. The advance along $z$ in one turn is

$$\Delta z=\oint v_z\,dt=\frac{\hbar}{eB}\oint\frac{v_z}{v_\perp}dl=-\frac{\hbar}{eB}\frac{\partial A}{\partial k_z}.$$

Dividing by $T_c$ gives the mean velocity along the field:

$$m_c\bar v_z=-\frac{\hbar}{2\pi}\frac{\partial A}{\partial k_z}.$$

With $a(k_z)=|\partial A/\partial k_z|$ at the Fermi energy, the angle turned during one transit is

$$\Phi(k_z)=2\pi\frac{d}{|\Delta z|}=\frac{2\pi eBd}{\hbar\,a(k_z)}.\tag{1}$$

From here on the Fermi surface is taken to be symmetric under rotation about $z$ and under $k_z\to-k_z$. Then $v_z$ is constant along an orbit, and the film problem can be solved in closed form.

## 3. The film problem

Write $f=f_0+(-\partial f_0/\partial\varepsilon)\psi$ and keep terms linear in the electric field. With a relaxation time $\tau$ and orbit angle $\varphi$, the steady Boltzmann equation is

$$v_z\frac{\partial\psi}{\partial z}+\omega_c\frac{\partial\psi}{\partial\varphi}+\frac{\psi}{\tau}=-e\,\mathbf E\cdot\mathbf v,\qquad\omega_c=\frac{eB}{m_c}.$$

The in-plane field is uniform across the film, because a static field has no curl. It produces a $\psi$ that varies as $e^{\pm i\varphi}$. Such a $\psi$ carries neither charge nor current along $z$, so no $E_z$ arises.

Let $E_+=E_x+iE_y$. Then $\mathbf E\cdot\mathbf v=v_\perp\mathrm{Re}(E_+e^{-i\varphi})$. Inserting $\psi=-ev_\perp\mathrm{Re}[E_+e^{-i\varphi}c(z)]$ leaves

$$v_z\,c'+w\,c=1,\qquad w=\frac1\tau-i\omega_c.$$

**Boundary conditions.** A fraction $p$ of the electrons is reflected specularly at each surface, which reverses $v_z$ and keeps $\varphi$ and $v_\perp$. The rest is reflected diffusely and leaves with $\psi=0$. Let $v=|v_z|$, and let $c_\pm$ belong to the two signs of $v_z$. By mirror symmetry $c_-(z)=c_+(d-z)$, so the condition at $z=0$ reads $c_+(0)=p\,c_-(0)=p\,c_+(d)$.

The general solution is $c_+=1/w+\alpha e^{-wz/v}$. With $\mathcal E=e^{-wd/v}$ the condition becomes

$$\frac1w+\alpha=\frac pw+p\,\alpha\,\mathcal E\quad\Rightarrow\quad\alpha=-\frac1w\,\frac{1-p}{1-p\mathcal E}.$$

The average of $e^{-wz/v}$ over the film is $(v/wd)(1-\mathcal E)$. The film average of $c$ is therefore

$$K=\frac1w\left[1-\frac{v}{wd}\,\frac{(1-p)(1-\mathcal E)}{1-p\mathcal E}\right].\tag{2}$$

For $p=0$ and $\tau\to\infty$ we have $w=-i\omega_c$, and the real part of $K$ is the result of Section 1.

**Conductivity.** The current is $\mathbf J=-2e\int\frac{d^3k}{(2\pi)^3}\mathbf v\,(-\partial f_0/\partial\varepsilon)\,\psi$. In $J_+=J_x+iJ_y$ the average of $e^{i\varphi}\mathrm{Re}[E_+e^{-i\varphi}c]$ over $\varphi$ is $\tfrac12E_+c$, because the other term varies as $e^{2i\varphi}$. The volume element is $d^3k=dk_z\,d\varphi\,(m_c/\hbar^2)\,d\varepsilon$. At low temperature the energy integral picks out the Fermi energy. The factors $2\cdot2\pi/(8\pi^3)\cdot\tfrac12$ combine to $1/(4\pi^2)$, so

$$\sigma_+\equiv\sigma_{xx}+i\sigma_{yx}=\frac{e^2}{4\pi^2\hbar^2}\int dk_z\,m_cv_\perp^2K.\tag{3}$$

## 4. The oscillating part

Since $1-\frac{1-\mathcal E}{1-p\mathcal E}=\frac{(1-p)\mathcal E}{1-p\mathcal E}$, equation (2) separates into

$$K=\frac1w\left[1-(1-p)\frac{v}{wd}\right]+(1-p)^2\frac{v}{w^2d}\left(\mathcal E+p\,\mathcal E^2+\dots\right).$$

The first part is smooth in $B$. The term $\mathcal E=e^{-d/(v\tau)}e^{i\Phi}$ oscillates with the transit phase (1). The higher powers belong to electrons that cross the film again after specular reflection. One factor $1-p$ comes from each surface. Perfectly specular surfaces give no oscillation, because a reflected electron continues its rotation as if the film had no end.

Now let $\omega_c\tau\gg1$, so that $w^{-2}\approx-m_c^2/(eB)^2$. With rotational symmetry $v_\perp=\hbar k_\perp/m_c$ and $A=\pi k_\perp^2$, and Section 2 gives $m_cv=\hbar a/2\pi$. The weight of the fundamental becomes

$$\frac{m_cv_\perp^2v}{w^2}\approx-\frac{\hbar^2A}{\pi m_c}\,v\,\frac{m_c^2}{e^2B^2}=-\frac{\hbar^2A}{\pi e^2B^2}\,m_cv=-\frac{\hbar^3Aa}{2\pi^2e^2B^2}.$$

The mass has dropped out, and (3) gives

$$\sigma_{\rm osc}=-(1-p)^2\frac{\hbar}{8\pi^4dB^2}\int dk_z\,A\,a\,e^{-d/(v\tau)}e^{i\Phi(k_z)}.\tag{4}$$

## 5. Interior extremum

When $\Phi$ is large, neighbouring values of $k_z$ cancel except where $\Phi$ is stationary. By (1) this happens where $a$ has an extremum $a_0$. There

$$\Phi''=-\Phi_0\frac{a_0''}{a_0},\qquad\Phi_0=\frac{2\pi eBd}{\hbar a_0}.$$

The Gaussian integral around the point contributes

$$\sqrt{\frac{2\pi}{|\Phi''|}}\,e^{\pm i\pi/4}=a_0\sqrt{\frac{\hbar}{eBd\,|a_0''|}}\;e^{\pm i\pi/4},$$

with the plus sign for a maximum of $a$, where $\Phi$ has a minimum. The points $\pm k_0$ contribute equally, so

$$\boxed{\sigma_{\rm osc}=-(1-p)^2\frac{\hbar A_0a_0^2}{4\pi^4dB^2}\sqrt{\frac{\hbar}{eBd|a_0''|}}\;e^{-d/(v\tau)}\,e^{i(2\pi B/\Delta B\pm\pi/4)},\quad\Delta B=\frac{\hbar a_0}{ed}}\tag{5}$$

Here $A_0$ and $v$ are taken at $k_0$. The oscillation is periodic in $B$, and its amplitude falls as $B^{-5/2}$. Several extrema give several periods.

In the form $\Delta B=2\pi m_cv/(ed)$ the period contains no $\hbar$: it counts classical turns in a given length. Landau quantization instead involves the phase $\hbar A/(eB)$, which contains an area and no thickness, and is periodic in $1/B$.

The damping factor does not depend on $B$. It requires that $d$ not greatly exceed $v\tau$, the distance travelled along $z$ between collisions. Formula (5) also needs $\Phi_0\gg1$ and $\omega_c\tau\gg1$. It fails at low field and, at fixed $B$, in a very thin film, where an electron turns too little during its transit.

## 6. The sphere: an end point takes over

On a sphere $A=\pi(k_F^2-k_z^2)$ and $a=2\pi|k_z|$. There is no interior extremum. The largest slope belongs to the pole $k_z=k_F$, where the orbit shrinks to a point. At the equator $v\to0$, and damping removes the contribution.

Put $q=k_F-k_z$. Near the pole $A\approx2\pi k_Fq$, $a\approx2\pi k_F$ and $\Phi\approx\Phi_0(1+q/k_F)$, with $\Phi_0=eBd/(\hbar k_F)$. With a convergence factor at large $q$,

$$\int_0^\infty q\,e^{i\Phi_0q/k_F}dq=-\frac{k_F^2}{\Phi_0^2}.$$

Two poles in (4), with $\ell=v_F\tau$, give

$$\sigma_{\rm osc}=(1-p)^2\frac{\hbar}{8\pi^4dB^2}\cdot2(2\pi k_F)^2\frac{k_F^2}{\Phi_0^2}\,e^{-d/\ell+i\Phi_0}=(1-p)^2\frac{\hbar^3k_F^6}{\pi^2e^2d^3B^4}\,e^{-d/\ell+i\Phi_0}.$$

The period is again $\hbar a/(ed)$, now with the end-point value $a=2\pi k_F$. The amplitude falls as $B^{-4}$, because the orbits near the pole have vanishing area. The rule "extremal derivative" must therefore include such end points.

The phase of this law sets in slowly, the amplitude much sooner. For $\ell=2d$ and $p=0$, direct integration differs from it, as a complex number, by 2.75 % at $\Phi_0=400$ and by 0.69 % at $\Phi_0=1600$, relative to the integral. Both values equal $11/\Phi_0$. To see why, put $k_F/k_z=1+s$ and $W=d/\ell-i\Phi_0$. The weight is $2s-9s^2+25s^3-\dots$, so the integral is proportional to $e^{-W}W^{-4}(1-9/W+75/W^2-\dots)$. To first order this is a pure phase lag of $(9+4d/\ell)/\Phi_0$, which falls below 0.1 rad only for $\Phi_0>110$, or about 18 turns. The amplitude is changed only in second order, by about $40/\Phi_0^2$, and is within 10 % from $\Phi_0\approx20$, about 3 turns.

## 7. Worked example: a corrugated cylinder

A layered metal has an interior extremum. Take

$$\varepsilon=\frac{\hbar^2k_\perp^2}{2m}-2t\cos(k_zc),\qquad A=\pi k_\perp^2=\frac{2\pi m}{\hbar^2}\big[\varepsilon_F+2t\cos(k_zc)\big].$$

Differentiation gives $a=(4\pi mtc/\hbar^2)|\sin k_zc|$. The maxima lie at $k_zc=\pm\pi/2$, with

$$a_0=\frac{4\pi mtc}{\hbar^2},\quad|a_0''|=a_0c^2,\quad\Delta B=\frac{4\pi mtc}{\hbar ed},\quad v=\frac{2tc}{\hbar}.$$

The parameters are $m=1.5$ electron masses, $t=10$ meV, $c=0.6$ nm, $\tau=25$ ps, $d=0.5$ µm, $p=0$ and $B=10$ T. The Fermi energy is fixed by $\varepsilon_F=\hbar^2k_F^2/2m$ with $k_F=9.5\ \mathrm{nm^{-1}}$, which gives 2.29 eV.

**Period.** The slope is $a_0=1.484\ \mathrm{nm^{-1}}$. With $\hbar/e=6.582\times10^{-16}$ V s,

$$\Delta B=\frac{(6.582\times10^{-16})(1.484\times10^{9})}{5\times10^{-7}}\ \mathrm T=1.95\ \mathrm T.$$

At 10 T the fastest electrons make $10/1.954=5.12$ turns in one transit, so $\Phi_0=32.2$. A sphere with the same $k_F$ and thickness would have a period of 79 T. The short period here reflects the slow motion between layers, $v=18$ km/s.

**Amplitude.** The distance $v\tau$ is 0.456 µm, so the damping factor is $e^{-0.5/0.456}=0.334$. The area is $A_0=\pi k_F^2=283.5\ \mathrm{nm^{-2}}$. The prefactor of (5) is 3.38 MS/m and the square root is 0.496. Hence

$$|\sigma_{\rm osc}|=3.38\times0.496\times0.334\ \mathrm{MS/m}=0.560\ \mathrm{MS/m}.$$

Direct integration over $k_z$ gives 0.558 MS/m, which is 2.7 % of the smooth $\sigma_{xx}=20.6$ MS/m. At 20 T it gives 0.0989 MS/m. The ratio 5.64 is close to $2^{5/2}=5.66$.

**Phase.** As a complex number, (5) differs from the direct integral by 12 % of that integral at 10 T and by 3.0 % at 40 T, although its amplitude is accurate to half a per cent. The error is thus mainly one of phase, and two corrections account for it.

- Keeping $w=-i\omega_c(1+i/\omega_c\tau)$ in $w^{-2}$ and in the Gaussian width multiplies (5) by $(1+i/\omega_c\tau)^{-5/2}\approx1-2.5i/\omega_c\tau$.
- The next order of the integral over $u=k_zc-\pi/2$ uses $1/\cos u\approx1+u^2/2+5u^4/24$ in the exponent and $\cos u\approx1-u^2/2$ in the weight. With $W=wd/v$, $\langle u^2\rangle=1/W$ and $\langle u^4\rangle=3/W^2$, the factor is $1-\frac1{2W}-\frac5{8W}=1-\frac9{8W}$. Since $W\approx-i\Phi_0$, this is $1-1.125i/\Phi_0$.

With $\omega_c\tau=29.3$ the total phase lag is $2.5/29.3+1.125/32.2=0.120$ rad. It falls as $1/B$, as the two errors do.

**Periodicity.** The conductivity was computed from (3) between 8 and 32 T. Its smooth part was removed, and the remainder was multiplied by $B^{5/2}$ to level its amplitude. A single sinusoid in $B$ then carries 98.7 % of the power. The best single sinusoid in $1/B$ carries 16 %. The fitted period is 1.951 T, against 1.954 T from the formula. The phase lag shrinks as $B$ rises, which shortens the apparent period slightly, in the direction seen. With the thickness raised to $1.4d$ and all else fixed, the fitted period is 1.395 T and the formula gives 1.396 T.

## 8. Resistivity

A measurement at fixed current gives the resistivity. With $\rho_+=1/\sigma_+$, a small oscillation gives $\delta\rho_+\approx-\sigma_{\rm osc}/\sigma_+^2$. At high field $1/w\approx im_c/(eB)$, and the leading part of (3) is

$$\sigma_+\approx\frac{ie}{4\pi^3B}\int A\,dk_z=\frac{ine}{B},\qquad n=\frac{2}{(2\pi)^3}\int A\,dk_z.$$

Therefore $\delta\rho_+\approx\sigma_{\rm osc}B^2/(ne)^2$. The resistivity oscillation falls as $B^{-1/2}$ for an interior extremum and as $B^{-2}$ for the sphere. This holds for a single electron surface on which every orbit is closed, such as the sphere or the corrugated cylinder. In a metal with equal numbers of electrons and holes the leading Hall term cancels, and the step fails.

In the example the amplitude is 0.38 nΩ cm on a smooth $\rho_{xx}$ of 14.1 nΩ cm.

## 9. The example beside a real metal

The in-plane mass, Fermi radius and layer spacing are rough values for the layered oxide PdCoO$_2$. The hopping $t=10$ meV is an illustrative choice and probably too small for that material, so the computed period and amplitude are not predictions for it. At about 4 K, in-plane mean free paths of order 10 µm are possible; the model has 18 µm. That path fixes only the in-plane transport time. A collision that changes $k_z$ but keeps the in-plane velocity leaves the path unchanged, yet it spoils the transit phase, so the $\tau$ in the damping factor can be shorter than the transport time. The period is proportional to $t$, and doubling $t$ at fixed $\tau$ and $d$ would raise the damping factor from 0.334 to $0.334^{1/2}=0.58$. The following estimates give the size of other effects at 10 T.

- **Surfaces.** With $p=0.3$ the amplitude drops to 0.49 of its diffuse value. An rms thickness spread of 1 % blurs the phase by 0.32 rad and multiplies the amplitude by $e^{-0.32^2/2}=0.95$.
- **Shape of the orbit.** The real section is closer to a hexagon. If the interlayer term remains $-2t\cos k_zc$, then $v_z$ is still constant on an orbit, but the in-plane velocity acquires harmonics. On a perfect hexagon the fifth has $1/25$ of the power of the first. It rotates five times as fast, so the factor $w^{-2}$ brings another $1/25$ and the Gaussian width $1/\sqrt5$. The result is $7\times10^{-4}$ of the fundamental. If the interlayer hopping depends on in-plane direction, $v_z$ varies along the orbit. The geometry of Section 2 still holds, but the amplitude (5) does not follow.
- **Temperature.** In this model $a_0$ does not depend on energy, so thermal spread leaves the phase unchanged. If the mass varied appreciably over an energy $\varepsilon_F$, the amplitude would fall by less than 0.01 %. The change of $\tau$ with temperature is not modelled.
- **Landau levels.** Their spacing is 0.77 meV, well below the band width $4t=40$ meV along $z$. With the usual thermal and collision factors at 4 K, and with $\tau$ also taken as the lifetime of the levels, the density of states oscillates by at most about $3\times10^{-4}$; the corrugation makes this oscillation beat, so it can be smaller at a given field. It grows on cooling. The conductivity also involves the square of the density of states. The energy average of that square is not damped by temperature, and with the same lifetime the beat makes it oscillate by about 0.4 %, periodically in $1/B$ with a spacing near 0.2 T. Both figures are below the 2.7 % found above.
- **Standing waves across the film.** Their spacing of 0.075 meV is below $k_BT=0.34$ meV, and since $\varepsilon_F\gg2t$ all $d/c\approx830$ two-dimensional subbands are occupied, so at zero field the density of states at $\varepsilon_F$ is flat.
- **Magnetic breakdown.** Tunnelling to the neighbouring orbit in the repeated zone has an exponent of order $3\times10^3$, for a rough lattice constant of 0.28 nm, and is negligible.

Of the effects given a numerical size in this list, partly specular surfaces with $p=0.3$ change the amplitude most. The period depends on $d$ and on the true maximum of $|dA/dk_z|$. If $d$ is measured separately, and the period has been assigned to the right extremum, $a_0=ed\,\Delta B/\hbar$ gives that slope without knowledge of $\tau$, $p$ or the mass, provided $\Phi_0\gg1$ and $\omega_c\tau\gg1$. The phase lag of Section 7, which does depend on $\tau$ and the mass, shortens the local period by the fraction lag$/\Phi_0$: 0.4 % at 10 T and about 2 % at 4 T in the example. The full set of values is in the numerical output.

## Computed values

```
Fermi radius k_F: 9.5 1/nm
in-plane mass: 1.5 electron masses
interlayer hopping t: 10 meV
layer spacing c: 0.6 nm
relaxation time: 25 ps
film thickness d: 0.5 um
field B: 10 T
temperature: 4 K
Fermi energy (in-plane): 2.292 eV
in-plane mean free path: 18.33 um
largest v_z: 18.23 km/s
largest v_z times tau: 0.4558 um
extremal |dA/dk_z|: 1.484 1/nm
period from formula: 1.954 T
period from spectrum, thickness d: 1.951 T
period from spectrum, thickness 1.4 d: 1.395 T
period from formula, thickness 1.4 d: 1.396 T
power share of one sinusoid in B: 0.987
power share of one sinusoid in 1/B: 0.161
omega_c tau at B: 29.31
turns during fastest transit at B: 5.118
damping factor exp(-d/(v_z tau)): 0.3339
smooth sigma_xx at B: 20.64 MS/m
oscillation amplitude, quadrature: 0.5577 MS/m
oscillation amplitude, formula: 0.5603 MS/m
amplitude / smooth sigma_xx: 2.7 %
amplitude at 2B, quadrature: 0.09893 MS/m
complex relative error of formula at 10 T: 0.12
complex relative error of formula at 40 T: 0.0301
smooth rho_xx at B: 14.06 nOhm cm
resistivity oscillation amplitude: 0.3805 nOhm cm
period for a sphere of same k_F and d: 78.58 T
sphere law error at phase 400 rad: 0.0275
sphere law error at phase 1600 rad: 0.00687
amplitude factor if p = 0.3: 0.49
factor for 1 % rms thickness spread: 0.9496
thermal factor if mass varies over E_F: 0.999962
Landau level spacing: 0.7718 meV
relative Landau oscillation of state density: 0.00029
standing-wave level spacing: 0.0754 meV
its thermal factor: 1.2e-37
fifth harmonic / first, hexagonal orbit: 0.00072
rough lattice constant for breakdown: 0.28 nm
breakdown exponent, order of magnitude: 3.1e+03
```
